**Susceptibility maximum of an antiferromagnetic spin pair**

The program tests that the Bleaney-Bowers susceptibility of two spins 1/2 with H = J S1·S2 has its maximum at kT = 0.624 J. Here J > 0 is the singlet-triplet gap, x = J/kT, and the susceptibility is given in units of g²μB²/J. The program diagonalizes the four-state pair in a small field and asserts that the thermal moment agrees with the formula at six temperatures. It also asserts that the diagonalized curve has one maximum on the scanned range kT/J = 0.1 to 10, and that its position agrees with the root of (x − 1)eˣ = 3. Both roads print kT/J = 0.623618. Further assertions cover the peak height, the singlet population at the peak, and the share of isolated spins, about 0.22, above which the maximum disappears. For J = 5 meV the output gives a peak at 36.18 K. It also shows that the raw curve of the example interface, with 83 % isolated spins, has no maximum.

## Verification by program

```python
"""Result under test: an antiferromagnetic pair of spins 1/2, H = J S1.S2 with
singlet-triplet gap J > 0, has the Bleaney-Bowers susceptibility
    chi = (g^2 muB^2 / kT) * 2 / (3 + exp(J/kT))   per pair,
whose only maximum lies at kT = 0.624 J.
Symbols: kt = kT/J, x = J/kT, h = g muB B / J, chi in units of g^2 muB^2 / J.
The independent road is the thermal moment of the diagonalized 4-state pair.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# ---------- spin operators of the pair ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
spin1 = [np.kron(s, one) for s in (sx, sy, sz)]
spin2 = [np.kron(one, s) for s in (sx, sy, sz)]
exchange = sum(a @ b for a, b in zip(spin1, spin2))
tilted = np.array([1.0, 2.0, 2.0]) / 3.0


def moment_over_field(kt, h=1e-3, dipolar=0.0, g_mismatch=0.0):
    """Thermal moment / field from diagonalization, in g^2 muB^2 / J."""
    zeeman = sum(n * ((1 + g_mismatch / 2) * a + (1 - g_mismatch / 2) * b)
                 for n, a, b in zip(tilted, spin1, spin2))
    ham = exchange + h * zeeman
    ham = ham + dipolar * (exchange - 3 * spin1[2] @ spin2[2])
    energy, vec = np.linalg.eigh(ham)
    weight = np.exp(-(energy - energy[0]) / kt)
    weight /= weight.sum()
    diagonal = np.einsum("in,ij,jn->n", vec.conj(), zeeman, vec).real
    return -np.dot(weight, diagonal) / h


def bleaney_bowers(kt):
    return 2 / (kt * (3 + np.exp(1 / kt)))


def peak_position(curve, low=0.3, high=1.5):
    found = minimize_scalar(lambda t: -curve(t), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


# ---------- susceptibility formula against diagonalization ----------
sample_kt = [0.3, 0.5, 0.6, 0.7, 1.0, 2.0]
sample_chi = [moment_over_field(t) for t in sample_kt]
assert np.allclose(sample_chi, [bleaney_bowers(t) for t in sample_kt],
                   rtol=1e-5, atol=0)

# ---------- one maximum only, and its place ----------
scan = np.geomspace(0.1, 10, 400)
rising = np.diff([moment_over_field(t) for t in scan]) > 0
assert rising[0] and not rising[-1]
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
kt_diag = peak_position(moment_over_field)


def condition(x):
    return (x - 1) * np.exp(x) - 3


newton = [1.5]
for _ in range(4):
    x = newton[-1]
    newton.append(x - condition(x) / (x * np.exp(x)))
x0 = newton[-1]
kt_peak = 1 / x0
x_lambert = 1 + lambertw(3 / np.e).real
assert abs(x0 - x_lambert) < 1e-10
assert abs(kt_diag - kt_peak) < 1e-5
sign_low_t = condition(1 / 0.6235)
sign_high_t = condition(1 / 0.6245)
assert sign_low_t > 0 > sign_high_t

# ---------- values at the maximum ----------
height = 2 * np.exp(-x0)
assert abs(moment_over_field(kt_diag) / height - 1) < 1e-5
levels = np.linalg.eigvalsh(exchange)
boltzmann = np.exp(-(levels - levels[0]) / kt_peak)
singlet_share = boltzmann[0] / boltzmann.sum()
assert np.allclose(levels, [-0.75, 0.25, 0.25, 0.25])
assert abs(singlet_share - kt_peak) < 1e-9
free_pair = 1 / (2 * kt_peak)          # Curie law of two free spins 1/2
peak_vs_free = moment_over_field(kt_peak) / free_pair
assert abs(peak_vs_free - 4 / (3 + np.exp(x0))) < 1e-5


# ---------- background of isolated spins ----------
def slope(x):
    """Derivative of 2x/(3+exp(x)) with respect to x."""
    return 2 * (3 + np.exp(x) - x * np.exp(x)) / (3 + np.exp(x))**2


steepest = minimize_scalar(slope, bounds=(1.7, 6), method="bounded")
x_steep, depth = steepest.x, -steepest.fun
critical_share = 2 * depth / (1 + 2 * depth)


def has_maximum(share):
    t = np.linspace(0.12, 1.5, 6000)
    total = (1 - share) * bleaney_bowers(t) + share / (2 * t)
    return bool(np.any(np.diff(total) > 0))


assert has_maximum(0.97 * critical_share)
assert not has_maximum(1.03 * critical_share)
share_small = 0.10
x_mixed = brentq(lambda x: (1 - share_small) * slope(x) + share_small / 2,
                 x0, x_steep)
kt_mixed = 1 / x_mixed
assert kt_mixed < kt_peak

# ---------- example: close pair of dangling bonds at Si/SiO2 ----------
gap_mev, g, distance_nm, field_t = 5.0, 2.0, 0.8, 0.34
pair_cm2, isolated_cm2 = 1e11, 1e12
g_difference, log_spread, charging_ev = 0.008, 0.3, 0.25
wafer_mm, chi_silicon = 0.5, -3e-6
mu_b = const.physical_constants["Bohr magneton"][0]
gap_j = gap_mev * 1e-3 * const.e
t_peak = kt_peak * gap_j / const.k
mev_per_kelvin = x0 * const.k / const.e * 1e3
chi_pair = height * (g * mu_b)**2 / gap_j
x_room = gap_j / (const.k * 300)
room_vs_free = 4 / (3 + np.exp(x_room))

# neglected effects
dip_j = const.mu_0 / (4 * np.pi) * (g * mu_b)**2 / (distance_nm * 1e-9)**3
zeeman_j = g * mu_b * field_t
kt_full = peak_position(lambda t: moment_over_field(
    t, zeeman_j / gap_j, dip_j / gap_j, g_difference / g))
shift_k = (kt_full - kt_diag) * gap_j / const.k
assert abs(shift_k) < 1e-3 * t_peak
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
gaps = np.exp(log_spread * nodes)      # gaps relative to their median


def spread_curve(t):
    return np.dot(weights, 2 / (t * (3 + np.exp(gaps / t))))


kt_spread = peak_position(spread_curve)
charge_peak = np.exp(-charging_ev * const.e / (const.k * t_peak))
charge_room = np.exp(-charging_ev * const.e / (const.k * 300))
area_m2 = 1e-4
pairs_response = pair_cm2 * chi_pair   # one square centimetre
wafer_response = chi_silicon * area_m2 * wafer_mm * 1e-3 / const.mu_0
example_share = isolated_cm2 / (isolated_cm2 + 2 * pair_cm2)
raw_has_maximum = has_maximum(example_share)
assert raw_has_maximum == (example_share < critical_share)
isolated_limit = 2 * pair_cm2 * critical_share / (1 - critical_share)

# ---------- output ----------
print("chi from diagonalization, unit g^2 muB^2/J:")
for t, c in zip(sample_kt, sample_chi):
    print(f"  kT/J = {t:.1f}: chi = {c:.4f}")
print("Newton iterates of x = J/kT:", " ".join(f"{v:.6f}" for v in newton))
print(f"(x-1)e^x - 3 at kT/J = 0.6235: {sign_low_t:+.5f}")
print(f"(x-1)e^x - 3 at kT/J = 0.6245: {sign_high_t:+.5f}")
print(f"x0 = 1 + W(3/e) = {x_lambert:.6f}")
print(f"kT/J at maximum, from root: {kt_peak:.6f}")
print(f"kT/J at maximum, from diagonalization: {kt_diag:.6f}")
print(f"kT/|J'| for coupling -2J' S1.S2: {2 * kt_peak:.4f}")
print(f"peak chi: {height:.4f} g^2 muB^2/J")
print(f"singlet population at peak: {singlet_share:.4f}")
print(f"peak chi / chi of two free spins: {peak_vs_free:.4f}")
print(f"steepest fall of F: F' = {-depth:.4f} at x = {x_steep:.3f}")
print(f"critical share of isolated spins: {critical_share:.4f}")
print(f"kT/J at maximum, isolated share {share_small:.2f}: {kt_mixed:.4f}")
print(f"Example: J = {gap_mev:.1f} meV, g = {g:.2f}, r = {distance_nm} nm")
print(f"peak temperature: {t_peak:.2f} K")
print(f"J per kelvin of peak temperature: {mev_per_kelvin:.4f} meV/K")
print(f"peak chi per pair: {chi_pair:.3e} J/T^2")
print(f"J/kT at 300 K: {x_room:.4f}")
print(f"chi / chi of two free spins at 300 K: {room_vs_free:.4f}")
print(f"dipolar energy: {dip_j / const.e * 1e6:.3f} ueV")
print(f"Zeeman energy at {field_t} T: {zeeman_j / const.e * 1e6:.2f} ueV")
print(f"assumed difference of g values: {g_difference}")
print(f"peak shift, dipolar + g difference + field: {shift_k:+.1e} K")
print(f"kT/median J at peak, log spread {log_spread}: {kt_spread:.4f}")
print(f"peak temperature with that spread: {kt_spread*gap_j/const.k:.2f} K")
print(f"charging cost (rough): {charging_ev} eV")
print(f"charging Boltzmann factor at peak: {charge_peak:.1e}")
print(f"charging Boltzmann factor at 300 K: {charge_room:.1e}")
print(f"pair density: {pair_cm2:.1e} cm^-2")
print(f"response of pairs on 1 cm^2 at peak: {pairs_response:.2e} J/T^2")
print(f"silicon volume susceptibility (rough, SI): {chi_silicon:.0e}")
print(f"response of {wafer_mm} mm wafer, 1 cm^2: {wafer_response:.1e} J/T^2")
print(f"wafer/pairs, magnitude: {abs(wafer_response/pairs_response):.1e}")
print(f"isolated spins (rough): {isolated_cm2:.1e} cm^-2")
print(f"isolated share in example: {example_share:.3f}")
print(f"raw curve of example has a maximum: {raw_has_maximum}")
print(f"isolated density that removes maximum: {isolated_limit:.2e} cm^-2")
print("done: every assertion held")
```

It prints:

```
chi from diagonalization, unit g^2 muB^2/J:
  kT/J = 0.3: chi = 0.2148
  kT/J = 0.5: chi = 0.3850
  kT/J = 0.6: chi = 0.4019
  kT/J = 0.7: chi = 0.3983
  kT/J = 1.0: chi = 0.3498
  kT/J = 2.0: chi = 0.2151
Newton iterates of x = J/kT: 1.500000 1.612927 1.603617 1.603546 1.603546
(x-1)e^x - 3 at kT/J = 0.6235: +0.00242
(x-1)e^x - 3 at kT/J = 0.6245: -0.01802
x0 = 1 + W(3/e) = 1.603546
kT/J at maximum, from root: 0.623618
kT/J at maximum, from diagonalization: 0.623618
kT/|J'| for coupling -2J' S1.S2: 1.2472
peak chi: 0.4024 g^2 muB^2/J
singlet population at peak: 0.6236
peak chi / chi of two free spins: 0.5018
steepest fall of F: F' = -0.1408 at x = 2.845
critical share of isolated spins: 0.2198
kT/J at maximum, isolated share 0.10: 0.5396
Example: J = 5.0 meV, g = 2.00, r = 0.8 nm
peak temperature: 36.18 K
J per kelvin of peak temperature: 0.1382 meV/K
peak chi per pair: 1.728e-25 J/T^2
J/kT at 300 K: 0.1934
chi / chi of two free spins at 300 K: 0.9494
dipolar energy: 0.419 ueV
Zeeman energy at 0.34 T: 39.36 ueV
assumed difference of g values: 0.008
peak shift, dipolar + g difference + field: -1.2e-03 K
kT/median J at peak, log spread 0.3: 0.6058
peak temperature with that spread: 35.15 K
charging cost (rough): 0.25 eV
charging Boltzmann factor at peak: 1.5e-35
charging Boltzmann factor at 300 K: 6.3e-05
pair density: 1.0e+11 cm^-2
response of pairs on 1 cm^2 at peak: 1.73e-14 J/T^2
silicon volume susceptibility (rough, SI): -3e-06
response of 0.5 mm wafer, 1 cm^2: -1.2e-07 J/T^2
wafer/pairs, magnitude: 6.9e+06
isolated spins (rough): 1.0e+12 cm^-2
isolated share in example: 0.833
raw curve of example has a maximum: False
isolated density that removes maximum: 5.63e+10 cm^-2
done: every assertion held
```
